# Why Silica's Static Permittivity Exceeds Its Squared Visible Refractive Index: a numerical check

```python
# Result under test: eps_static = eps_el + sum_j S_j, and equivalently
# eps_static / eps_el = product_j (w_L,j / w_T,j)^2.
# eps_el: relative permittivity with nuclei clamped (electrons only)
# S_j: static strength of infrared-active lattice mode j
# w_T, w_L: transverse and longitudinal mode wavenumbers (cm^-1)
# Silica inputs are rough typical values; 3.9 is used only for comparison.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.special import logsumexp

# ---------- disordered charged ring, reduced units with e0 = 1 ----------
rng = np.random.default_rng(4)
n_atoms, volume, eps_ring = 12, 30.0, 2.1
springs = rng.uniform(0.7, 1.3, n_atoms)
K = np.zeros((n_atoms, n_atoms))
for i in range(n_atoms):
    j = (i + 1) % n_atoms
    K[i, i] += springs[i]
    K[j, j] += springs[i]
    K[i, j] -= springs[i]
    K[j, i] -= springs[i]
charge = np.tile([2.0, -1.0, -1.0], 4) + rng.normal(0, 0.2, n_atoms)
charge -= charge.mean()
mass = np.tile([1.75, 1.0, 1.0], 4)


def ring_modes(matrix, masses):
    root = np.sqrt(masses)
    w2, vec = np.linalg.eigh(matrix / np.outer(root, root))
    return w2[1:], (vec.T @ (charge / root))[1:]  # drop uniform translation


# Static force balance with one atom pinned: no modes or masses are used.
u_static = np.zeros(n_atoms)
u_static[1:] = np.linalg.solve(K[1:, 1:], charge[1:])
chi_direct = charge @ u_static / volume
w2_T, mode_charge = ring_modes(K, mass)
chi_modes = np.sum(mode_charge**2 / w2_T) / volume
assert abs(chi_modes / chi_direct - 1) < 1e-9
w2_new, q_new = ring_modes(K, mass * rng.uniform(0.5, 3, n_atoms))
assert abs(np.sum(q_new**2 / w2_new) / volume / chi_direct - 1) < 1e-9
assert abs(w2_new[-1] / w2_T[-1] - 1) > 0.05  # frequencies do change


def driven_chi(w):
    return charge @ np.linalg.solve(K - w**2 * np.diag(mass), charge) / volume


w_test = 0.37
assert abs(driven_chi(w_test) - np.sum(
    mode_charge**2 / (w2_T - w_test**2)) / volume) < 1e-8
mass_sum = np.sum(charge**2 / mass) / volume
assert abs(-driven_chi(100.0) * 100.0**2 / mass_sum - 1) < 1e-3
# Longitudinal motion adds the depolarizing field -P/eps_el.
K_L = K + np.outer(charge, charge) / (volume * eps_ring)
w2_L, _ = ring_modes(K_L, mass)
assert abs(np.prod(w2_L / w2_T) / (1 + chi_direct / eps_ring) - 1) < 1e-9
assert abs(eps_ring * np.sum(w2_L - w2_T) / mass_sum - 1) < 1e-9

# ---------- static polarizability of a thermal quantum oscillator ----------
levels = 80
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
position = (ladder + ladder.T) / np.sqrt(2)
H0 = np.diag(np.arange(levels) + 0.5)


def free_energy(force, temperature):
    energy = np.linalg.eigvalsh(H0 - force * position)
    return -temperature * logsumexp(-energy / temperature)


for temp in (0.1, 0.5, 1.0):
    step = 0.05
    curvature = (free_energy(step, temp) - 2 * free_energy(0, temp)
                 + free_energy(-step, temp)) / step**2
    assert abs(-curvature - 1) < 1e-6

# ---------- silica: electronic part and lattice strengths ----------
n_vis, wavelength_nm = 1.46, 589.0
E_osc, E_gap = 13.0, 9.0  # eV, rough mean electronic energy and gap
w_T = np.array([460.0, 810.0, 1080.0])
w_L = np.array([510.0, 820.0, 1260.0])
w_vis = 1e7 / wavelength_nm
E_vis = sc.h * sc.c / (wavelength_nm * 1e-9) / sc.e


def factor(w, trans=w_T, longi=w_L):
    return np.prod((longi**2 - w**2) / (trans**2 - w**2))


def electronic_eps(energy, trans=w_T, longi=w_L):
    lattice = factor(w_vis, trans, longi) - 1
    rise = 1 / (1 - (E_vis / energy)**2)
    return 1 + (n_vis**2 - 1 - lattice) / (rise + lattice)


eps_el = electronic_eps(E_osc)
eps_el_low = electronic_eps(E_gap)
eps_static = eps_el * factor(0.0)
S = np.empty(3)
for j in range(3):
    others = np.arange(3) != j
    S[j] = eps_el * (w_L[j]**2 / w_T[j]**2 - 1) * np.prod(
        (w_L[others]**2 - w_T[j]**2) / (w_T[others]**2 - w_T[j]**2))


def eps_sum(w, gamma=0.0):
    return eps_el + sum(s * t**2 / (t**2 - w**2 - 1j * gamma * w)
                        for s, t in zip(S, w_T))


assert np.all(S > 0)
assert abs(eps_el + S.sum() - eps_static) < 1e-10
assert max(abs(eps_sum(w)) for w in w_L) < 1e-9
strength_sum = eps_el * np.sum(w_L**2 - w_T**2)
assert abs(np.sum(S * w_T**2) / strength_sum - 1) < 1e-10
tail_vis = eps_sum(w_vis).real - eps_el
assert abs(tail_vis / (-strength_sum / w_vis**2) - 1) < 0.01

# Area under the absorption, for two different dampings.
grid = np.linspace(1e-3, 20000, 80001)
for gamma in (25.0, 60.0):
    integrand = eps_sum(grid, gamma).imag / grid
    area = 2 / np.pi * trapezoid(integrand, grid)
    assert abs(area - S.sum()) < 1e-4
band = (grid > 300) & (grid < 1400)
band_share = 2 / np.pi * trapezoid(integrand[band], grid[band]) / area

# Error from independent shifts of 10 cm^-1 in each input wavenumber.
shift, variance = 10.0, 0.0
for j in range(3):
    d = np.zeros(3)
    d[j] = shift
    for a, b in ((d, 0 * d), (0 * d, d)):
        up = electronic_eps(E_osc, w_T + a, w_L + b) * factor(
            0, w_T + a, w_L + b)
        down = electronic_eps(E_osc, w_T - a, w_L - b) * factor(
            0, w_T - a, w_L - b)
        variance += ((up - down) / 2)**2
error = np.sqrt(variance)
eps_rough = 3.9
assert abs(eps_static - eps_rough) < 2 * error

# ---------- rival causes ----------
# A broad electronic band above the gap: its response falls toward w = 0.


def band_chi(energy):
    return 2 / np.pi * quad(lambda x: x / (x**2 - energy**2), E_gap, 25)[0]


ratio = band_chi(E_vis) / band_chi(0.0)
assert 1 < ratio < 1 / (1 - (E_vis / E_gap)**2)
el_vis = n_vis**2 - tail_vis
assert el_vis > eps_el > eps_el_low

# Evenly spread relaxation times over eight decades with total step 1.
tau = np.logspace(-4, 4, 4001)
loss_mid = np.mean(tau / (1 + tau**2))
assert abs(2 / np.pi * loss_mid * np.log(1e8) - 1) < 1e-3
loss_tangent, f_low, f_high = 1e-3, 1e3, 1e11
relax = 2 / np.pi * loss_tangent * eps_rough * np.log(f_high / f_low)

# Free dipoles: orientational average against p^2 E / (3 kT).
x = 0.01
top = quad(lambda c: c * np.exp(x * c), -1, 1)[0]
bottom = quad(lambda c: np.exp(x * c), -1, 1)[0]
assert abs(top / bottom / (x / 3) - 1) < 1e-4
T, density = 300.0, 2200.0  # K, kg/m^3
oh_fraction, dipole_D = 1e-3, 1.7
m_Si, m_O, m_H = 28.086, 15.999, 1.008
N_oh = density * oh_fraction / ((m_O + m_H) * sc.atomic_mass)
dipole = dipole_D * 1e-21 / sc.c
eps_oh = N_oh * dipole**2 / (3 * sc.epsilon_0 * sc.k * T)
assert relax < 0.1 * S.sum() and eps_oh < 0.1 * S.sum()

# ---------- effective charge and displacement ----------
N_unit = density / ((m_Si + 2 * m_O) * sc.atomic_mass)
to_rad = 2 * np.pi * sc.c * 100
inverse_mass = (1 / m_Si + 1 / (2 * m_O)) / sc.atomic_mass
Z_Si = np.sqrt(strength_sum * to_rad**2 * sc.epsilon_0
               / (N_unit * sc.e**2 * inverse_mass))
assert 1 < Z_Si < 5


def displacement_pm(field_MV_cm):
    P_lattice = sc.epsilon_0 * S.sum() * field_MV_cm * 1e8
    return P_lattice / (N_unit * Z_Si * sc.e) * 1e12


reduced = m_Si * m_O / (m_Si + m_O) * sc.atomic_mass
w_rock = w_T[0] * to_rad
thermal_pm = 1e12 * np.sqrt(sc.hbar / (2 * reduced * w_rock)
                            / np.tanh(sc.hbar * w_rock / (2 * sc.k * T)))
bond_pm = 161.0
w_10GHz = 1e10 / (100 * sc.c)
change_10GHz = eps_sum(w_10GHz).real - eps_static

print("INPUTS (rough typical values for amorphous SiO2)")
print(f"refractive index at {wavelength_nm:.0f} nm: {n_vis:.2f}")
print(f"photon energy: {E_vis:.3f} eV")
print(f"mean electronic energy, gap: {E_osc:.1f}, {E_gap:.1f} eV")
print("transverse wavenumbers:", w_T, "cm^-1")
print("longitudinal wavenumbers:", w_L, "cm^-1")
print(f"density: {density/1000:.2f} g/cm^3; temperature: {T:.0f} K")
print(f"comparison static constant: {eps_rough:.1f}")
print("RESULTS (dimensionless unless a unit is shown)")
print(f"squared visible index: {n_vis**2:.4f}")
print(f"visible wavenumber: {w_vis:.0f} cm^-1")
print(f"visible / highest transverse wavenumber: {w_vis/w_T[-1]:.1f}")
print(f"lattice term in the visible: {tail_vis:.4f}")
print(f"electronic part in the visible: {el_vis:.4f}")
print(f"electronic part at zero frequency: {eps_el:.4f}")
print(f"same, all absorption put at the gap: {eps_el_low:.4f}")
print("squared ratios w_L/w_T:", np.round((w_L / w_T)**2, 4))
print(f"product of squared ratios: {factor(0.0):.4f}")
for name, s in zip(("rocking", "bending", "stretching"), S):
    print(f"strength S, {name}: {s:.3f}")
print(f"total lattice strength: {S.sum():.3f}")
print(f"predicted static constant: {eps_static:.2f}")
print(f"error from {shift:.0f} cm^-1 input shifts: {error:.2f}")
print(f"comparison minus prediction: {eps_rough-eps_static:.2f}")
print(f"lattice share of capacitance: {100*S.sum()/eps_static:.1f} %")
print(f"absorption area in 300-1400 cm^-1: {100*band_share:.1f} %")
print(f"  (damping used for that area: {gamma:.0f} cm^-1)")
print(f"effective Si charge: {Z_Si:.2f} e; O: {-Z_Si/2:.2f} e")
print(f"rocking frequency: {w_rock/(2*np.pi)/1e12:.1f} THz")
print(f"rocking quantum: {sc.hbar*w_rock/sc.e*1000:.1f} meV")
print(f"thermal energy kT: {sc.k*T/sc.e*1000:.1f} meV")
print("NEGLECTED EFFECTS")
print(f"loss tangent assumed, 1 kHz to 100 GHz: {loss_tangent:.0e}")
print(f"permittivity from that relaxation: {relax:.3f}")
print(f"OH content: {100*oh_fraction:.1f} wt%; dipole: {dipole_D:.1f} D")
print(f"permittivity from OH if free to turn: {eps_oh:.3f}")
print(f"lattice dispersion at 10 GHz: {change_10GHz:.1e}")
for field in (1, 10):
    u = displacement_pm(field)
    print(f"Si-O sublattice shift at {field} MV/cm: {u:.3f} pm")
    print(f"  as share of bond length: {100*u/bond_pm:.3f} %")
print(f"bond length used: {bond_pm:.0f} pm")
print(f"thermal rms amplitude, Si-O oscillator: {thermal_pm:.1f} pm")
print("all good")
```

It prints:

```
INPUTS (rough typical values for amorphous SiO2)
refractive index at 589 nm: 1.46
photon energy: 2.105 eV
mean electronic energy, gap: 13.0, 9.0 eV
transverse wavenumbers: [ 460.  810. 1080.] cm^-1
longitudinal wavenumbers: [ 510.  820. 1260.] cm^-1
density: 2.20 g/cm^3; temperature: 300 K
comparison static constant: 3.9
RESULTS (dimensionless unless a unit is shown)
squared visible index: 2.1316
visible wavenumber: 16978 cm^-1
visible / highest transverse wavenumber: 15.7
lattice term in the visible: -0.0036
electronic part in the visible: 2.1352
electronic part at zero frequency: 2.1054
same, all absorption put at the gap: 2.0730
squared ratios w_L/w_T: [1.2292 1.0248 1.3611]
product of squared ratios: 1.7147
strength S, rocking: 0.721
strength S, bending: 0.085
strength S, stretching: 0.699
total lattice strength: 1.505
predicted static constant: 3.61
error from 10 cm^-1 input shifts: 0.26
comparison minus prediction: 0.29
lattice share of capacitance: 41.7 %
absorption area in 300-1400 cm^-1: 94.8 %
  (damping used for that area: 60 cm^-1)
effective Si charge: 3.76 e; O: -1.88 e
rocking frequency: 13.8 THz
rocking quantum: 57.0 meV
thermal energy kT: 25.9 meV
NEGLECTED EFFECTS
loss tangent assumed, 1 kHz to 100 GHz: 1e-03
permittivity from that relaxation: 0.046
OH content: 0.1 wt%; dipole: 1.7 D
permittivity from OH if free to turn: 0.023
lattice dispersion at 10 GHz: 4.6e-07
Si-O sublattice shift at 1 MV/cm: 0.100 pm
  as share of bond length: 0.062 %
Si-O sublattice shift at 10 MV/cm: 1.004 pm
  as share of bond length: 0.624 %
bond length used: 161 pm
thermal rms amplitude, Si-O oscillator: 6.7 pm
all good
```
